# The range-separated adiabatic connection: margin comments

**1. At "switch on the interaction by its range".** Hartree atomic units are used: lengths are in bohr, energies in hartree, and the range parameters $v$ and $w$ in inverse bohr. There are $N\ge2$ nonrelativistic electrons with kinetic energy operator $\hat T$, and $s=|\mathbf r-\mathbf r'|$ is the distance between two of them. The Coulomb repulsion is replaced by

$$g^v(s)=\frac{\operatorname{erf}(vs)}{s}=\frac{2}{\sqrt\pi}\int_0^v e^{-t^2s^2}\,dt ,\tag{1}$$

where the second form follows from the substitution $x=ts$ in the definition of the error function. The integrand is positive, so $g^v$ rises with $v$ from $g^0=0$ to $g^\infty=1/s$. Equation (1) also gives

$$\frac{\partial g^v}{\partial v}=\frac{2}{\sqrt\pi}e^{-v^2s^2},\qquad \frac1s-g^w(s)=\frac{\operatorname{erfc}(ws)}{s}=\frac{2}{\sqrt\pi}\int_w^\infty e^{-v^2s^2}\,dv .\tag{2}$$

Write $\hat W^v=\sum_{i<j}g^v(s_{ij})$ and $\hat W=\hat W^\infty$.

**2. At "hold the density fixed".** Three premises stand behind this phrase.

- (a) The spin-summed density $n(\mathbf r)$ has a finite Hartree energy. Wave functions are normalised and antisymmetric, with finite kinetic energy.
- (b) For each $v$ from $0$ to $\infty$ there is a local potential $u^v$ such that $\hat H^v=\hat T+\hat W^v+\sum_i u^v(\mathbf r_i)$ has a ground state $\Psi^v$, of energy $E^v$, with density $n$. The state $\Psi^0=\Phi$ is a single Slater determinant, the Kohn–Sham state, and $\Psi^\infty=\Psi$ is the physical state.
- (c) At finite $v$ the state $\Psi^v$ is continuously differentiable in $v$, and expectation values may be differentiated under the integral sign.

All wave functions $\Theta$ with density $n$ have the same potential energy $\int u^v n\,d^3r$. By the variational principle $\Psi^v$ therefore minimises the rest of the energy among them:

$$F^v[n]=\min_{\Theta\to n}\langle\Theta|\hat T+\hat W^v|\Theta\rangle=\langle\Psi^v|\hat T+\hat W^v|\Psi^v\rangle .\tag{3}$$

The end values are the Kohn–Sham kinetic energy $F^0=T_s$ and the physical functional $F^\infty=F$.

**3. At "the short-range functional".** It is defined as a remainder. With

$$E_H^{\mathrm{sr},w}=\frac12\iint n(\mathbf r)n(\mathbf r')\frac{\operatorname{erfc}(ws)}{s}\,d^3r\,d^3r',$$

one sets

$$E_{xc}^{\mathrm{sr},w}[n]=F[n]-F^w[n]-E_H^{\mathrm{sr},w}[n].\tag{4}$$

The ground-state energy in an external potential $u$ is the minimum over densities of $F[n]+\int un\,d^3r$. Insert (4), and merge the minimisation over densities with the one in (3):

$$E=\min_\Theta\Big\{\langle\Theta|\hat T+\hat W^w+\textstyle\sum_iu(\mathbf r_i)|\Theta\rangle+E_H^{\mathrm{sr},w}[n_\Theta]+E_{xc}^{\mathrm{sr},w}[n_\Theta]\Big\}.$$

Here $n_\Theta$ is the density of $\Theta$. Thus (4) is the term that restores the physical energy when the wave function is made to carry the long-range interaction $\hat W^w$.

**4. At "by the Hellmann–Feynman theorem".** The state $\Psi^v$ is an eigenstate of $\hat H^v$, whereas (3) contains $\hat T+\hat W^v$, so the step has to be written out. Differentiation of (3) gives

$$\frac{dF^v}{dv}=\langle\Psi^v|\partial_v\hat W^v|\Psi^v\rangle+2\operatorname{Re}\langle\partial_v\Psi^v|\hat T+\hat W^v|\Psi^v\rangle .$$

The Schrödinger equation reads $(\hat T+\hat W^v)\Psi^v=[E^v-\sum_iu^v(\mathbf r_i)]\Psi^v$. It turns the last term into

$$E^v\frac{d}{dv}\langle\Psi^v|\Psi^v\rangle-\int u^v(\mathbf r)\,\frac{\partial n(\mathbf r)}{\partial v}\,d^3r .$$

The first part vanishes because the norm is fixed, and the second because the density is fixed. With (2),

$$\frac{dF^v}{dv}=\frac{2}{\sqrt\pi}\Big\langle\Psi^v\Big|\sum_{i<j}e^{-v^2s_{ij}^2}\Big|\Psi^v\Big\rangle .\tag{5}$$

The potential $u^v$ changes along the path, but neither it nor its derivative appears in (5).

**5. At "integrate up to infinity".** Integrating (5) yields $F-F^w$ provided that $F^v\to F$ as $v\to\infty$. This needs proof, since $g^v(0)=2v/\sqrt\pi$ is finite and the convergence of $g^v$ to $1/s$ is not uniform.

Use $\Psi$ as a trial function for $F^v$. Since $g^v\le1/s$, this gives $F^v\le F$. Next use $\Psi^v$ as a trial function for $F$, which gives $F\le F^v+\langle\Psi^v|\hat W-\hat W^v|\Psi^v\rangle$. To bound the last term, note that

$$\operatorname{erfc}x\le\frac{2}{\sqrt\pi}\int_x^\infty\frac tx\,e^{-t^2}dt\le\frac{1}{\sqrt\pi\,x},$$

so that $\operatorname{erfc}(vs)/s\le1/(\sqrt\pi\,vs^2)$. Hardy's inequality, valid in three dimensions at finite kinetic energy, states that $\langle s_{ij}^{-2}\rangle\le4\langle\hat p_i^2\rangle$, with $\hat p_i$ the momentum of electron $i$. Average it over the two members of a pair and sum over pairs to get $\sum_{i<j}\langle s_{ij}^{-2}\rangle\le4(N-1)\langle\hat T\rangle$. Finally, $\langle\Psi^v|\hat T|\Psi^v\rangle\le F^v\le F$ because $\hat W^v$ is non-negative. Together these give

$$0\le F-F^v\le\frac{4(N-1)F}{\sqrt\pi\,v},$$

which proves the limit. Hence

$$F-F^w=\int_w^\infty\frac{dF^v}{dv}\,dv .\tag{6}$$

**6. At "introduce the hole".** The pair density is normalised here to $N(N-1)$:

$$n_2^v(\mathbf r,\mathbf r')=N(N-1)\sum_{\text{spins}}\int|\Psi^v(\mathbf r,\mathbf r',\mathbf r_3,\dots,\mathbf r_N)|^2\,d^3r_3\cdots d^3r_N .$$

There are $N(N-1)/2$ equivalent pairs, so a sum $\sum_{i<j}f(s_{ij})$ has the expectation value $\frac12\iint n_2^vf\,d^3r\,d^3r'$. The exchange-correlation hole is defined by

$$n_2^v(\mathbf r,\mathbf r')=n(\mathbf r)\,\big[n(\mathbf r')+h_{xc}^v(\mathbf r,\mathbf r')\big].$$

Since $\int n_2^v\,d^3r'=(N-1)n(\mathbf r)$, the hole obeys $\int h_{xc}^v\,d^3r'=-1$ at every $v$.

The factor $\frac12$ from counting pairs cancels the $2$ in (5), and (6) becomes

$$F-F^w=\frac1{\sqrt\pi}\int_w^\infty dv\iint n_2^v(\mathbf r,\mathbf r')\,e^{-v^2s^2}\,d^3r\,d^3r' .$$

The Hartree term takes the same form by (2). The order of integration may be changed because the integrand is non-negative (Tonelli's theorem):

$$E_H^{\mathrm{sr},w}=\frac1{\sqrt\pi}\int_w^\infty dv\iint n(\mathbf r)n(\mathbf r')\,e^{-v^2s^2}\,d^3r\,d^3r' .$$

Both expressions are finite. The product $n(\mathbf r)n(\mathbf r')$ is the same as the one in the definition of $h_{xc}^v$, which is the second use of the fixed density. Subtraction according to (4) gives the result:

$$\boxed{E_{xc}^{\mathrm{sr},w}=\frac1{\sqrt\pi}\int_w^\infty dv\iint n(\mathbf r)\,h_{xc}^v(\mathbf r,\mathbf r')\,e^{-v^2|\mathbf r-\mathbf r'|^2}\,d^3r\,d^3r'}\tag{7}$$

It holds under premises (a) to (c) for every $w\ge0$.

**7. At "$w=0$ gives the full functional".** At $w=0$ one has $F^0=T_s$ and $\operatorname{erfc}0=1$. Equation (4) then reads $E_{xc}^{\mathrm{sr},0}=F-T_s-E_H$, with $E_H$ the full Hartree energy, and this is the Kohn–Sham definition of $E_{xc}$.

The initial slope follows from the sum rule. At $v=0$ the Gaussian in (7) equals one, and the double integral equals $-N$. The double integral is continuous in $v$ by (c), so

$$E_{xc}^{\mathrm{sr},w}=E_{xc}+\frac{Nw}{\sqrt\pi}+o(w).$$

**8. At "the hole is sampled within about $1/w$".** Let $R(d)$ be the part of (7) that comes from distances $s>d$. Since $n_2^v\ge0$, the product $nh_{xc}^v$ lies between $-n(\mathbf r)n(\mathbf r')$ and $n_2^v$, whose integrals have magnitude at most $N^2$. In this region the Gaussian is at most $e^{-v^2d^2}$. Integration over $v$ by (2) gives

$$|R(d)|\le\frac{N^2\operatorname{erfc}(wd)}{2d}.\tag{8}$$

A bound in terms of the depth of the hole uses the average over positions and over directions $\Omega$ of the separation vector $\mathbf s$,

$$\bar h^v(s)=\int d^3r\,n(\mathbf r)\int\frac{d\Omega}{4\pi}\,h_{xc}^v(\mathbf r,\mathbf r+\mathbf s).$$

With it, (7) becomes

$$E_{xc}^{\mathrm{sr},w}=4\sqrt\pi\int_w^\infty dv\int_0^\infty ds\,s^2\,\bar h^v(s)\,e^{-v^2s^2}.\tag{9}$$

Add a premise (d): $|\bar h^v(s)|\le B$ for some constant $B$ and all $v$ and $s$. Integrating first over $v$, and then by parts over $s$, gives

$$|R(d)|\le2\pi B\int_d^\infty s\operatorname{erfc}(ws)\,ds=\frac{\pi B}{2w^2}\,\eta(wd),$$

$$\eta(x)=(1-2x^2)\operatorname{erfc}x+\frac{2x}{\sqrt\pi}e^{-x^2}.$$

Because $\eta(0)=1$, the function $\eta(wd)$ is the fraction of the total weight that lies beyond $d$. It equals 0.26 at $d=1/w$ and 0.0086 at $d=2/w$. The sampling range is therefore a smooth cutoff on the scale $1/w$.

**9. At "for large $w$ the functional sees the on-top hole".** Add a premise (e): $\bar h^v(s)\to\bar h^\infty(0)$ as $v\to\infty$ and $s\to0$ together. Substitute $s=x/v$ and $v=wy$ in (9):

$$w^2E_{xc}^{\mathrm{sr},w}=4\sqrt\pi\int_1^\infty\frac{dy}{y^3}\int_0^\infty dx\,x^2e^{-x^2}\,\bar h^{wy}\!\Big(\frac{x}{wy}\Big).$$

Premise (d) permits dominated convergence. The remaining integrals over $y$ and $x$ are $\frac12$ and $\sqrt\pi/4$, so

$$\lim_{w\to\infty}w^2E_{xc}^{\mathrm{sr},w}=\frac\pi2\,\bar h^\infty(0)=\frac\pi2\int\big[n_2^\infty(\mathbf r,\mathbf r)-n(\mathbf r)^2\big]\,d^3r .\tag{10}$$

**10. At "the Gaussians add up to erfc".** By (2) they do so when the hole in (7) is replaced by one that is independent of $v$. Freezing it at $v=0$, where it is the exchange hole $h_x$ of $\Phi$, defines short-range exchange:

$$E_x^{\mathrm{sr},w}=\frac12\iint n(\mathbf r)\,h_x(\mathbf r,\mathbf r')\frac{\operatorname{erfc}(ws)}{s}\,d^3r\,d^3r' .$$

The full exchange energy is $E_x=E_x^{\mathrm{sr},0}$, and the correlation energy is $E_c=E_{xc}-E_x$.

Freezing the hole at $v=\infty$ gives instead

$$L_\infty=\langle\Psi|\hat W-\hat W^w|\Psi\rangle-E_H^{\mathrm{sr},w}.$$

Subtracting this from (4) leaves

$$E_{xc}^{\mathrm{sr},w}-L_\infty=\langle\Psi|\hat T+\hat W^w|\Psi\rangle-F^w\ge0 ,\tag{11}$$

where the sign follows from (3). The frozen physical hole thus gives a lower bound. At $w=0$ the difference is the kinetic correlation energy $T_c=\langle\Psi|\hat T|\Psi\rangle-T_s$. The $v$ dependence of the hole is how (7) accounts for kinetic energy without containing $\hat T$.

**11. At "treat the long-range part with a determinant".** Define the long-range correlation energy as $E_c^{\mathrm{lr},w}=F^w-\langle\Phi|\hat T+\hat W^w|\Phi\rangle$. It is not positive, by (3). The expectation value in $\Phi$ equals $T_s+(E_H-E_H^{\mathrm{sr},w})+(E_x-E_x^{\mathrm{sr},w})$. Insert this and $F=T_s+E_H+E_x+E_c$ into (4):

$$E_{xc}^{\mathrm{sr},w}=E_x^{\mathrm{sr},w}+E_c-E_c^{\mathrm{lr},w}\ \ge\ L_0\equiv E_x^{\mathrm{sr},w}+E_c .\tag{12}$$

A hybrid that adds the long-range exchange $E_x-E_x^{\mathrm{sr},w}$ to (7) therefore gives $E_{xc}-E_c^{\mathrm{lr},w}$ at the density $n$. It omits the long-range correlation energy.

**12. At "the potential along the path is unknown".** An upper bound can be had without $u^w$. Take any potential $u$, and let $\mathcal E^w[u]$ be the ground-state energy of $\hat T+\hat W^w+\sum_iu(\mathbf r_i)$. With $\Psi^w$ as the trial function, $\mathcal E^w[u]\le F^w+\int un\,d^3r$. By (4),

$$E_{xc}^{\mathrm{sr},w}\le U\equiv F-\mathcal E^w[u]+\int un\,d^3r-E_H^{\mathrm{sr},w}.\tag{13}$$

Equations (11) to (13) enclose the integral (7) from both sides.

**13. Numerical illustration: the Hooke atom with $k=\frac14$.** Two electrons move in the potential $\frac12kr^2$, and premises (a) to (e) are taken to hold for their density. With $\mathbf R=(\mathbf r_1+\mathbf r_2)/2$ and $\mathbf s=\mathbf r_1-\mathbf r_2$ the Hamiltonian separates:

$$\hat H=\Big(-\tfrac14\nabla_R^2+kR^2\Big)+\Big(-\nabla_s^2+\tfrac14ks^2+\frac1s\Big).$$

At $k=\frac14$, substitution shows that $e^{-R^2/2}$ and $(1+s/2)e^{-s^2/8}$ are eigenfunctions of the two brackets, with eigenvalues $\frac34$ and $\frac54$. Their product has no node, so it is the spatial part of the singlet ground state, and $E=2$. The normalised distribution of the distance $s$ is

$$p(s)=\frac{s^2(1+s/2)^2e^{-s^2/4}}{D},\qquad D=8+5\sqrt\pi .$$

From $r_1^2+r_2^2=2R^2+s^2/2$ and Gaussian moments,

$$M=\int r^2n\,d^3r=3+\frac{32+21\sqrt\pi}{D},\qquad F=2-\frac M8 .$$

The density follows by integrating $(1+s+s^2/4)\,e^{-(r^2+r'^2)/2}$ over $\mathbf r'$. The angular means of $s^2$ and $s$ are $r^2+r'^2$ and $r_>+r_<^2/(3r_>)$, where $r_>$ and $r_<$ are the larger and the smaller of $r$ and $r'$. The radial integral gives

$$n(r)=\frac{\sqrt2}{\pi D}\,e^{-r^2/2}\Big[\frac{7+r^2}{4}+\sqrt{\frac2\pi}\,e^{-r^2/2}+\Big(r+\frac1r\Big)\operatorname{erf}\frac{r}{\sqrt2}\Big].$$

Since $\mathbf r_1=\mathbf R+\mathbf s/2$, its Fourier transform is $2e^{-q^2/4}$ times the mean of $\sin(qs/2)/(qs/2)$ over $p(s)$. Integrating the sine series term by term gives, with Kummer's function ${}_1F_1$,

$$\tilde n(q)=\frac2D\,e^{-q^2/4}\Big[\sqrt\pi\Big(5-\frac{q^2}{2}\Big)e^{-q^2/4}+8\,{}_1F_1\Big(2;\frac32;-\frac{q^2}{4}\Big)\Big].$$

The transform of $\operatorname{erfc}(ws)/s$ is $4\pi(1-e^{-q^2/4w^2})/q^2$, as follows by transforming the Gaussians in (2). Parseval's theorem then gives

$$E_H^{\mathrm{sr},w}=\frac1\pi\int_0^\infty\tilde n(q)^2\big(1-e^{-q^2/4w^2}\big)\,dq .$$

The Kohn–Sham state has the nodeless orbital $\sqrt{n/2}$ doubly occupied. Hence $h_x=-n(\mathbf r')/2$, and

$$T_s=\frac18\int\frac{|\nabla n|^2}{n}\,d^3r,\qquad E_x^{\mathrm{sr},w}=-\frac12E_H^{\mathrm{sr},w}.$$

The frozen physical hole gives

$$L_\infty=\int_0^\infty p(s)\frac{\operatorname{erfc}(ws)}{s}\,ds-E_H^{\mathrm{sr},w}.$$

In hartree, the values are $F$ = 1.1119, $T_s$ = 0.6352 and $E_H$ = 1.0303. The whole integral (7), from $w=0$, is therefore $E_{xc}$ = -0.5536, of which $E_c$ = -0.0385.

For the upper bound take $u=\frac12\kappa r^2$. Then $\int un\,d^3r=\kappa M/2$ and $\mathcal E^w=\frac32\sqrt\kappa+\varepsilon$, where $\varepsilon$ is the lowest eigenvalue of $-\nabla_s^2+\kappa s^2/4+g^w(s)$. At $w=0$ it is $\frac32\sqrt\kappa$. For $w>0$ expand in normalised Gaussians proportional to $e^{-a_is^2}$. With $b=a_i+a_j$, the overlap and Hamiltonian matrices are

$$S_{ij}=\Big(\frac{2\sqrt{a_ia_j}}{b}\Big)^{3/2},\qquad H_{ij}=S_{ij}\Big[\frac{6a_ia_j}{b}+\frac{3\kappa}{8b}+2w\sqrt{\frac{b}{\pi(b+w^2)}}\Big].$$

The exponents are $a_i=\frac14\sqrt\kappa\,\beta^{\,i-3}$, with $i=0,\dots,13$ and $\beta$ = 1.7. A Ritz eigenvalue lies above $\varepsilon$, so the computed $U$ is a bound to within the convergence of the basis. With 16 functions and $\beta$ = 1.6, the largest change in the entries below is 3 × 10⁻⁶ hartree. Any positive $\kappa$ gives a bound, and the table lists the assumed trial values. Energies are in hartree.

| $w$ | $\kappa$ | $E_x^{\mathrm{sr},w}$ | $L_0$ | $L_\infty$ | $U$ |
|---|---|---|---|---|---|
| 0 | 0.178 | -0.5151 | -0.5536 | -0.5828 | -0.5517 |
| 0.25 | 0.187 | -0.2674 | -0.3059 | -0.3303 | -0.3038 |
| 0.5 | 0.208 | -0.1341 | -0.1726 | -0.1814 | -0.1667 |
| 1 | 0.233 | -0.0460 | -0.0845 | -0.0691 | -0.0655 |
| 2 | 0.245 | -0.0127 | -0.0513 | -0.0205 | -0.0200 |
| 4 | 0.249 | -0.0033 | -0.0418 | -0.0055 | -0.0054 |

In each row $E_{xc}^{\mathrm{sr},w}$ lies between the larger of the two lower bounds and $U$. The largest relative width of these intervals is 5.6 percent of $|U|$. In the first row $L_0$ equals $E_{xc}$, and $L_\infty$ falls below it by $T_c$ = 0.0292 hartree. In every row $U$ lies below $E_x^{\mathrm{sr},w}$, so the short-range correlation energy $E_{xc}^{\mathrm{sr},w}-E_x^{\mathrm{sr},w}$ is negative there. At $w$ = 1, the bound (8) on the contribution of all distances beyond $3/w$ is 1.5 × 10⁻⁵ hartree.

For the limit (10), the on-top pair density integrates to the value of $2p(s)/(4\pi s^2)$ at $s\to0$, which is $1/(2\pi D)$, and $\int n^2d^3r$ = 0.0673. Thus $w^2E_{xc}^{\mathrm{sr},w}$ tends to −0.0910 in atomic units, while the last row places it between −0.0872 and −0.0862. The same limit taken with the exchange hole gives $w^2E_x^{\mathrm{sr},w}\to-\frac\pi4\int n^2d^3r$. The ratio $E_{xc}^{\mathrm{sr},w}/E_x^{\mathrm{sr},w}$ is therefore 1.07 at $w=0$ and tends to 1.72 as $w\to\infty$: in this atom correlation makes up a larger share of the functional in the short-range limit than it does of the full $E_{xc}$.